# Stationary points of an orbital triplet: response of the positive As vacancy in GaAs

## Result

An orbital triplet couples linearly to one $e$ pair and one $t_2$ triple of harmonic coordinates. Let $E_E>0$ and $E_T>0$ be the relaxation energies at the tetragonal and the trigonal points. For $E_E\neq E_T$ and one electron in the triplet, the lowest energy sheet has these stationary points:

| Points | Number | Depth below the undistorted site |
|---|---|---|
| tetragonal | 3 | $E_E$ |
| trigonal | 4 | $E_T$ |
| orthorhombic | 6 | $\tfrac14E_E+\tfrac34E_T$ |

The larger of $E_E$ and $E_T$ selects the symmetry of the minima, and the orthorhombic points are not minima. For $E_E=E_T$ the three depths coincide, and the points belong to a continuous set of minima that includes the orthorhombic ones.

With $n$ independent electrons in one triplet orbital ($n=0,1,2$), each depth is multiplied by $n^2$. The depth $D$ of the minima and the energy $B$ from a minimum up to a neighbouring orthorhombic point are

$$D=n^2\max(E_E,E_T),\qquad
B=\begin{cases}\tfrac34n^2(E_E-E_T), & E_E>E_T\\[2pt] \tfrac14n^2(E_T-E_E), & E_T>E_E.\end{cases}$$

## Model and conventions

The undistorted vacancy has tetrahedral symmetry. Each of the four Ga neighbours contributes one dangling orbital and, with three valence electrons shared among four bonds, 3/4 of an electron. The neutral vacancy therefore holds three electrons and the positive one holds two. An assumed hopping energy $-t$ with $t>0$ between each pair of orbitals gives a symmetric $a_1$ level at $-3t$ and a $t_2$ triplet at $+t$. The two electrons of the positive vacancy fill $a_1$, so that $n=0$. Capture of one electron gives $n=1$, and capture of a second gives $n=2$.

Electron repulsion, spin–orbit coupling and mixing of $a_1$ with $t_2$ by the distortion are left out. The energy of the undistorted site with the same $n$ is set to zero, so a depth contains relaxation energy and no electronic capture energy.

In the real triplet basis $(x,y,z)$ the coupling of one electron is

$$H=V_E(Q_\theta M_\theta+Q_\varepsilon M_\varepsilon)+V_T(Q_\xi M_\xi+Q_\eta M_\eta+Q_\zeta M_\zeta),$$

$$M_\theta=\mathrm{diag}(\tfrac12,\tfrac12,-1),\qquad M_\varepsilon=\mathrm{diag}(-\tfrac{\sqrt3}{2},\tfrac{\sqrt3}{2},0).$$

The matrices $M_\xi$, $M_\eta$ and $M_\zeta$ have the entry 1 at the positions $yz$, $zx$ and $xy$ respectively, and at the transposed positions. Their other entries vanish. The elastic energy is $\tfrac12K_E(Q_\theta^2+Q_\varepsilon^2)+\tfrac12K_T(Q_\xi^2+Q_\eta^2+Q_\zeta^2)$. With these conventions

$$E_E=\frac{V_E^2}{2K_E},\qquad E_T=\frac{2V_T^2}{3K_T}.$$

## Question

The positive vacancy captures one electron. How do the symmetry, $D$ and $B$ respond? Starting from the vacancy with this one captured electron, how do they respond to each of the following changes, made separately?

1. $V_T$ is multiplied by 1.1.
2. $V_T$ is multiplied by 1.3.
3. $K_E$ is multiplied by 1.5.
4. A second electron is captured into the same orbital.
5. The sign of $V_E$ is reversed.

The assumed model parameters are $K_E=$ 4.0 eV/Å², $K_T=$ 5.0 eV/Å², $V_E=$ 1.2 eV/Å and $V_T=$ 1.0 eV/Å.

## Answer by reasoning

**Capture of the first electron.** The filled $a_1$ level is totally symmetric and exerts no linear force along $e$ or $t_2$ coordinates. The positive vacancy thus has $D=0$. Capture switches the force on, and $D$ rises to the larger of $E_E$ and $E_T$. For the assumed parameters this is $E_E$, so the site becomes tetragonal.

**Stronger $t_2$ coupling.** $E_T$ grows as $V_T^2$, while $E_E$ stays fixed. The symmetry changes when $V_T$ has grown by the factor $\sqrt{E_E/E_T}=$ 1.16. The first increase stays below this threshold: the minima keep their depth, but $B$ falls because the orthorhombic points become deeper. The second increase passes the threshold: the minima become trigonal and $D$ rises to the new $E_T$.

**Stiffer $e$ coordinates.** $E_E$ falls as $1/K_E$. The threshold factor is $E_E/E_T=$ 1.35, and the stated change exceeds it. The site becomes trigonal, and $D$ falls to $E_T$ instead of following $E_E$ further down. The loss of depth is therefore smaller than the loss of $E_E$.

**Second electron.** Two electrons double the force at unchanged stiffness. The displacement doubles, and $D$ and $B$ grow fourfold. The ratio $E_E/E_T$ is unchanged, so the site stays tetragonal.

**Reversed $V_E$.** The depths contain $V_E^2$. The symmetry, $D$ and $B$ stay the same, while the tetragonal displacement changes sign.

## Answer by calculation

After the first capture, $E_E=$ 180 meV and $E_T=$ 133 meV. The minimum with the electron in orbital $z$ lies at $Q_\theta=V_E/K_E=$ 0.300 Å. In the table, $E_E$ and $E_T$ are the values for one electron, and all energies are in meV.

| Condition | $n$ | $E_E$ | $E_T$ | Minima | $D$ | $B$ |
|---|---|---|---|---|---|---|
| positive vacancy | 0 | – | – | undistorted | 0 | – |
| one electron captured | 1 | 180 | 133 | tetragonal | 180 | 35.0 |
| $V_T$ times 1.1 | 1 | 180 | 161 | tetragonal | 180 | 14.0 |
| $V_T$ times 1.3 | 1 | 180 | 225 | trigonal | 225 | 11.3 |
| $K_E$ times 1.5 | 1 | 120 | 133 | trigonal | 133 | 3.33 |
| second electron captured | 2 | 180 | 133 | tetragonal | 720 | 140 |
| $V_E$ reversed | 1 | 180 | 133 | tetragonal | 180 | 35.0 |

Relative to the vacancy with one captured electron, the changes in $D$ are:

- zero for the smaller increase of $V_T$, although $B$ changes by −21.0 meV;
- 45.3 meV for the larger increase of $V_T$;
- −46.7 meV for the stiffer $e$ coordinates, whereas $E_E$ itself changes by −60.0 meV;
- 540 meV for the second electron;
- zero for the reversed $V_E$.

These energies belong to the model with the assumed parameters.

## Proof

**1. Eliminate the coordinates.** Let $a=(a_x,a_y,a_z)$ be a real unit vector that describes the occupied orbital. With $n$ electrons in it, the energy is

$$F(Q,a)=\sum_i\left(\tfrac12K_iQ_i^2+nV_iQ_i\langle M_i\rangle\right),\qquad \langle M_i\rangle=a^{\mathsf T}M_ia.$$

The lowest sheet is $U(Q)=\min_aF(Q,a)$. At fixed $a$, the minimum over $Q$ lies at $Q_i=-nV_i\langle M_i\rangle/K_i$ and gives

$$E(a)=-n^2\sum_i\frac{V_i^2}{2K_i}\langle M_i\rangle^2.$$

The order of two minimisations can be exchanged, so the absolute minimum of $U(Q)$ equals that of $E(a)$.

**2. Reduce the energy to one function.** Define $S=a_x^2a_y^2+a_y^2a_z^2+a_z^2a_x^2$. Since $a$ has unit length,

$$\langle M_\theta\rangle^2+\langle M_\varepsilon\rangle^2=1-3S,\qquad
\langle M_\xi\rangle^2+\langle M_\eta\rangle^2+\langle M_\zeta\rangle^2=4S.$$

Insertion of the definitions of $E_E$ and $E_T$ gives

$$E(a)=n^2\left[-E_E+3(E_E-E_T)S\right].$$

**3. Find the stationary points.** For $n\neq0$, a stationary point of $F$ in $Q$ and in $a$ on the unit sphere is a stationary point of $E(a)$. The condition in $a$ states that $a$ is an eigenvector of $H$. For $E_E\neq E_T$ it suffices to make $S=\tfrac12(1-\sum_ia_i^4)$ stationary. A Lagrange multiplier $\lambda$ gives $a_i^3=\lambda a_i$, so all nonzero components have equal magnitude. If $m$ components are nonzero, $S=\tfrac12(1-1/m)$. Because $a$ and $-a$ describe the same orbital, the count is:

- $m=1$: 3 tetragonal points, $S=0$, $E=-n^2E_E$;
- $m=2$: 6 orthorhombic points, $S=\tfrac14$, $E=-n^2(\tfrac14E_E+\tfrac34E_T)$;
- $m=3$: 4 trigonal points, $S=\tfrac13$, $E=-n^2E_T$.

**4. Check the sheet.** For $n=1$, the eigenvalues of $H$ at the three kinds of point are:

- tetragonal: $-2E_E,\ E_E,\ E_E$;
- trigonal: $-2E_T,\ E_T,\ E_T$;
- orthorhombic: $-\tfrac12E_E-\tfrac32E_T,\ -\tfrac12E_E+\tfrac32E_T,\ E_E$.

In each list the first value belongs to $a$ and is the lowest. It is also nondegenerate, so the points are smooth stationary points of the lowest sheet. For $n=2$ the displacements double and all eigenvalues of $H$ double with them, which leaves their order unchanged.

**5. Identify the minima.** $E(a)$ is linear in $S$, and $S$ runs from 0 to $\tfrac13$. The absolute minima are therefore tetragonal for $E_E>E_T$ and trigonal for $E_T>E_E$. Near $a=(1,1,0)/\sqrt2$, a rotation by an angle $\tau$ gives

$$S=\tfrac14\cos^22\tau\quad\text{(within the }xy\text{ plane)},$$

$$S=\tfrac14(1+2u-3u^2),\quad u=\sin^2\tau\quad\text{(towards }z).$$

The second derivatives at $\tau=0$ are $-2$ and $+1$. One of the two rotations thus lowers $E(a)$ for either sign of $E_E-E_T$. Along the corresponding path $Q(a)$ the sheet obeys $U(Q(a))\le E(a)$, so the orthorhombic point is not even a local minimum of $U$.

**6. Obtain $B$.** Subtraction of the energies in step 3 gives the two forms of $B$. The first rotation connects two tetragonal points, and the second connects two trigonal points. In both cases $E(a)$ is highest at the orthorhombic point when the connected points are the minima. Since $U(Q(a))\le E(a)$, $B$ is an upper bound to the barrier on the lowest sheet between them.

The proof uses linear coupling, harmonic elastic energy, one stiffness for each symmetry type and independent electrons in a single triplet orbital.